# Why Homogeneous Strain Leaves the Twofold Spin Degeneracy of Silicon Intact: a numerical check

```python
# Result under test: uniform strain of bulk silicon, with any relative shift of
# its two sublattices, leaves every Bloch level at least twofold degenerate,
# because inversion P times time reversal T keeps k and squares to -1.
# Symbols: eps = strain tensor, u = sublattice shift (nm), q = reduced
# wavevector in 2 pi/a, so = spin-orbit strength (eV), energies in eV.
# Tight-binding and elastic parameters are rounded, rough silicon values, but
# the model's valence deformation potentials differ clearly from silicon's.
# The separation and spin content of the stressed valence pairs therefore hold
# for the model only, and the spread of the separation when the model is
# changed is no error bar for silicon.
import itertools
import numpy as np
import scipy.constants as sc

A0 = 0.543                                   # lattice constant, nm
D0 = A0 * np.sqrt(3) / 4                     # bond length, nm
FCC = A0 / 2 * np.array([[0, 1, 1], [1, 0, 1], [1, 1, 0]], float)
BASIS = A0 / 4 * np.array([[0, 0, 0], [1, 1, 1]], float)
E_S, E_P, E_X = -4.20, 1.72, 6.69            # s, p, s* on-site energies
SS, SP, XP, PPS, PPP = -2.08, 2.48, 2.33, 2.72, -0.72
SO = 0.044 / 3                               # one third of split-off energy
I2 = np.eye(2)
SIG = np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]]])
SPIN_N = (SIG[0] + 2 * SIG[1] + 2 * SIG[2]) / 3   # spin along a tilted axis
LEVI = np.zeros((3, 3, 3))
for a, b, c in [(0, 1, 2), (1, 2, 0), (2, 0, 1)]:
    LEVI[a, b, c], LEVI[a, c, b] = 1, -1
L_SIGMA = sum(np.kron(-1j * LEVI[a], SIG[a]) for a in range(3))


def find_bonds(cell, atoms):
    """List (i, j, vector) for all nearest-neighbour bonds."""
    bonds = []
    for n in itertools.product(range(-2, 3), repeat=3):
        for i, j in itertools.product(range(len(atoms)), repeat=2):
            v = atoms[j] + np.array(n) @ cell - atoms[i]
            if 0.01 < np.linalg.norm(v) < 0.30:
                bonds.append((i, j, v))
    assert len(bonds) == 4 * len(atoms)
    return bonds


def strained(eps, u=(0, 0, 0)):
    f = np.eye(3) + eps
    cell, atoms = FCC @ f.T, BASIS @ f.T
    atoms[1] += np.array(u)
    return cell, atoms, find_bonds(cell, atoms), np.linalg.inv(f)


def hamiltonian(crystal, q, so=SO, shift=None, exch=None, cf=0.0, power=2):
    """shift, exch: energy and exchange field per atom; cf: crystal field."""
    _, atoms, bonds, finv = crystal
    k = 2 * np.pi / A0 * finv.T @ np.array(q, float)
    n = len(atoms)
    h = np.kron(np.eye(n), np.diag([E_S, E_P, E_P, E_P, E_X])).astype(complex)
    for i, j, v in bonds:
        d = np.linalg.norm(v)
        l = v / d
        t = np.zeros((5, 5))
        t[0, 0] = SS
        t[0, 1:4], t[1:4, 0] = SP * l, -SP * l
        t[4, 1:4], t[1:4, 4] = XP * l, -XP * l
        t[1:4, 1:4] = (PPS - PPP) * np.outer(l, l) + PPP * np.eye(3)
        h[5*i:5*i+5, 5*j:5*j+5] += t * (D0 / d)**power * np.exp(1j * k @ v)
        w = (D0 / d)**2
        site = np.zeros((5, 5))
        site[1:4, 1:4] = cf * (w * np.outer(l, l) - np.eye(3) / 3)
        site[0, 1:4] = site[1:4, 0] = cf * w * l
        h[5*i:5*i+5, 5*i:5*i+5] += site
    full = np.kron(h, I2)
    for i in range(n):
        full[10*i+2:10*i+8, 10*i+2:10*i+8] += so * L_SIGMA
        block = slice(10 * i, 10 * i + 10)
        if shift is not None:
            full[block, block] += shift[i] * np.eye(10)
        if exch is not None:
            full[block, block] += exch[i] * np.kron(np.eye(5), SPIN_N)
    return full


def levels(crystal, q, **kw):
    return np.linalg.eigvalsh(hamiltonian(crystal, q, **kw))


def pair_gaps(e):
    return e[1::2] - e[0::2]


def worst(crystal, points, **kw):
    return max(pair_gaps(levels(crystal, q, **kw)).max() for q in points)


def count_operations(crystal, same_species):
    """Cubic point operations that map the crystal onto itself."""
    cell, atoms = crystal[:2]
    inv = np.linalg.inv(cell.T)
    d = atoms[1] - atoms[0]

    def whole(x):
        return np.allclose(x, np.round(x), atol=1e-7, rtol=0)
    count = 0
    for perm in itertools.permutations(range(3)):
        for signs in itertools.product((1, -1), repeat=3):
            r = np.diag(signs) @ np.eye(3)[list(perm)]
            if whole(inv @ r @ cell.T):
                keep = whole(inv @ (r @ d - d))
                swap = same_species and whole(inv @ (r @ d + d))
                count += bool(keep or swap)
    return count


def plane_wave_levels(crystal, q, strengths):
    """Toy continuum model: local potential plus spin-orbit on each atom."""
    cell, atoms, _, finv = crystal
    recip = np.linalg.inv(cell / A0).T
    grid = np.array(list(itertools.product(range(-4, 5), repeat=3)))
    kk = grid @ recip + finv.T @ np.array(q)
    kk = kk[(kk**2).sum(1) < 13]
    dq = kk[:, None] - kk[None]
    q2 = (dq**2).sum(-1)
    s = sum(g / 2 * np.exp(-2j * np.pi * dq @ (r / A0))
            for g, r in zip(strengths, atoms))
    kin = sc.h**2 / (2 * sc.m_e * (A0 * 1e-9)**2) / sc.e
    h = np.diag(kin * (kk**2).sum(1)) + 0.9 * (q2 - 6) * np.exp(-(q2/12)**2) * s
    cross = np.cross(kk[:, None], kk[None])
    full = np.kron(h, I2)
    for a in range(3):
        full = full + np.kron(-0.01j * cross[..., a] * s, SIG[a])
    assert np.allclose(full, full.conj().T)
    return np.linalg.eigvalsh(full)[:16]


rng = np.random.default_rng(7)
TINY = 1e-10                                 # eV, far above rounding noise
Q0 = (0.31, 0.17, 0.08)                      # a wavevector of no symmetry
POINTS = [Q0, (0.12, -0.23, 0.41), (0.45, 0.29, -0.14)]
UNLIKE = (0.5, -0.5)                         # on-site energies of two species

# Stress of 1 GPa along [110]: solve Hooke's law, then check closed formulas
C11, C12, C44, STRESS, ZETA = 166.0, 64.0, 80.0, 1.0, 0.53
stiff = np.diag([C11 - C12] * 3 + [C44] * 3)
stiff[:3, :3] += C12
v = np.linalg.solve(stiff, STRESS * np.array([.5, .5, 0, 0, 0, .5]))
eps = np.array([[v[0], v[5]/2, v[4]/2], [v[5]/2, v[1], v[3]/2],
                [v[4]/2, v[3]/2, v[2]]])
den = (C11 - C12) * (C11 + 2 * C12)
assert np.isclose(eps[0, 0], STRESS * C11 / (2 * den))
assert np.isclose(eps[2, 2], -STRESS * C12 / den)
assert np.isclose(eps[0, 1], STRESS / (4 * C44))
u = np.array([0, 0, -ZETA * A0 / 2 * eps[0, 1]])
free = strained(np.zeros((3, 3)))
chip = strained(eps, u)

# Arbitrary strains and sublattice shifts, with on-site crystal fields
random_worst = 0.0
for _ in range(25):
    m = rng.uniform(-0.03, 0.03, (3, 3))
    general = strained((m + m.T) / 2, rng.uniform(-0.01, 0.01, 3))
    qs = rng.uniform(-1, 1, (3, 3))
    random_worst = max(random_worst, worst(general, qs, cf=1.0))
    assert count_operations(general, True) == 2
    assert count_operations(general, False) == 1
assert random_worst < TINY
ops = [count_operations(x, s) for s in (True, False)
       for x in (free, chip, general)]
assert ops == [48, 8, 2, 24, 4, 1]

# Symmetry operators acting on the Hamiltonian of the last general strain
P = np.kron(np.kron([[0, 1], [1, 0]], np.diag([1, -1, -1, -1, 1])), I2)
Y = np.kron(np.eye(10), 1j * SIG[1])
U = P @ Y


def broken(**kw):
    """Largest violation of P, T and PT, in eV."""
    h = hamiltonian(general, Q0, cf=1.0, **kw)
    hm = hamiltonian(general, -np.array(Q0), cf=1.0, **kw)
    return [abs(x).max() for x in (P @ h @ P - hm, Y @ h.conj() @ Y.T - hm,
                                   U @ h.conj() @ U.conj().T - h)]


assert np.allclose(U @ U.conj(), -np.eye(20))
assert max(broken()) < TINY
b = broken(shift=UNLIKE)
assert b[0] > 0.1 and b[1] < TINY and b[2] > 0.1
b = broken(exch=(0.1, 0.1))
assert b[0] < TINY and b[1] > 0.01 and b[2] > 0.01
b = broken(exch=(0.1, -0.1))
assert b[0] > 0.01 and b[1] > 0.01 and b[2] < TINY

# Controls: remove P, T, spin-orbit coupling, or P and T but not PT
unlike_split = worst(general, POINTS, shift=UNLIKE)
uniform_split = worst(general, POINTS, exch=(0.1, 0.1))
staggered_split = worst(general, POINTS, exch=(0.1, -0.1))
no_so_split = worst(general, POINTS, shift=UNLIKE, so=0.0)
assert unlike_split > 1e-5 and uniform_split > 1e-2
assert staggered_split < TINY and no_so_split < TINY
assert worst(general, [(0, 0, 0), (0, 0, 1), (.5, .5, .5)],
             shift=UNLIKE) < TINY
line_q = [(0.3, 0, 0)]
line_free = worst(free, line_q, shift=UNLIKE)
line_chip = worst(chip, line_q, shift=UNLIKE)
assert line_free < TINY and line_chip > 1e-6
assert worst(chip, line_q) < TINY

# Independent plane-wave model
pw_same = pair_gaps(plane_wave_levels(general, Q0, (1, 1))).max()
pw_unlike = pair_gaps(plane_wave_levels(general, Q0, (1.2, 0.8))).max()
assert pw_same < TINY and pw_unlike > 1e-6


# Nonuniform strain: four layers stacked along z with unequal spacings.
# The sawtooth splitting is the largest at the three wavevectors in POINTS only.
# Other wavevectors can give far more, so it is neither a bound for this cell
# nor a guide to the effect of a smooth strain gradient in a device.
def layered(spacing_strain):
    gaps = A0 / 4 * (1 + np.array(spacing_strain))
    z = np.concatenate([[0], np.cumsum(gaps)])
    cell = np.array([[A0/2, A0/2, 0], [A0/2, -A0/2, 0], [0, 0, z[4]]])
    xy = A0 * np.array([[0, 0], [.25, .25], [.5, 0], [.75, .25]])
    atoms = np.column_stack([xy, z[:4]])
    return cell, atoms, find_bonds(cell, atoms), np.eye(3)


saw = worst(layered([0, .01, .02, .03]), POINTS)
symmetric = worst(layered([0, .01, .02, .01]), POINTS)
assert saw > 1e-8 and symmetric < TINY

# Worked example: orbital and valley splittings, and splitting inside pairs
e_free, e_chip = levels(free, (0, 0, 0)), levels(chip, (0, 0, 0))
assert np.ptp(e_free[4:8]) < TINY
assert np.isclose(e_free[4] - e_free[2], 3 * SO, atol=1e-9)


def valence_gap(crystal, **kw):
    e = levels(crystal, (0, 0, 0), **kw)
    return e[6] - e[4]


hole_gap = valence_gap(chip)
x_free, x_chip = levels(free, (0, 0, 1)), levels(chip, (0, 0, 1))
x_gap = x_chip[10] - x_chip[8]
assert np.ptp(x_free[8:12]) < TINY and hole_gap > 1e-3 and x_gap > 1e-3


def line_minimum(crystal, axis):
    return min(levels(crystal, t * np.eye(3)[axis])[8]
               for t in np.linspace(0.5, 1, 101))


min_free = line_minimum(free, 2)
assert abs(min_free - line_minimum(free, 0)) < TINY
valley = line_minimum(chip, 2) - line_minimum(chip, 0)
assert abs(valley) > 1e-4
chip_worst = worst(chip, rng.uniform(-1, 1, (200, 3)))
assert chip_worst < TINY
e = levels(chip, Q0)
assert (e[2::2] - e[1:-1:2]).min() > 1e-6    # pairs are not larger groups

# Spin content of the top valence pair close to the zone centre
q_near = (0.01, 0.006, 0.003)
_, vec = np.linalg.eigh(hamiltonian(chip, q_near))
pair = vec[:, 6:8]
spin = np.linalg.eigvalsh(pair.conj().T @ np.kron(np.eye(10), SIG[2]) @ pair)
assert abs(spin.sum()) < 1e-8 and spin[1] < 0.999

# Variations of the model, an alternating sublattice step and a Zeeman term.
# The step is no steadily rising potential, so its splitting does not give
# the size of the effect of a real electric field.
gap_no_u = valence_gap(strained(eps))
gap_power3 = valence_gap(chip, power=3)
gap_cf = [valence_gap(chip, cf=x) for x in (-0.5, 0.5)]
FIELD = 0.1                                  # MV/cm
step = FIELD * 1e8 * A0 * 1e-9 / 4           # eV between sublattices


def field_split(s):
    return pair_gaps(levels(chip, Q0, shift=(s / 2, -s / 2)))[3]


f_split = field_split(step)
assert f_split > 1e-9 and abs(field_split(2 * step) / f_split - 2) < 0.04
mu_b = sc.physical_constants['Bohr magneton in eV/T'][0]
zeeman = pair_gaps(levels(chip, Q0, exch=(mu_b, mu_b)))[3]
assert 0 < zeeman <= 2 * mu_b * 1.000001
kt = sc.k * 358 / sc.e

print(f"lattice constant: {A0:.3f} nm; bond length: {D0:.4f} nm")
print(f"on-site s, p, s*: {E_S:.2f}, {E_P:.2f}, {E_X:.2f} eV")
print(f"hops ss, sp, s*p: {SS:.2f}, {SP:.2f}, {XP:.2f} eV")
print(f"hops pp sigma, pp pi: {PPS:.2f}, {PPP:.2f} eV")
print(f"split-off energy at Gamma: {1e3*(e_free[4]-e_free[2]):.1f} meV")
print(f"C11, C12, C44: {C11:.0f}, {C12:.0f}, {C44:.0f} GPa")
print(f"stress along [110]: {STRESS:.1f} GPa; zeta: {ZETA:.2f}")
print(f"strain xx = yy: {100*eps[0,0]:.4f} %")
print(f"strain zz: {100*eps[2,2]:.4f} %")
print(f"strain xy (tensor): {100*eps[0,1]:.4f} %")
print(f"sublattice shift u_z: {1e3*u[2]:.3f} pm")
print("point operations: unstrained, [110] stress, general strain")
print(f"  identical atoms: {ops[0]}, {ops[1]}, {ops[2]}")
print(f"  unlike atoms: {ops[3]}, {ops[4]}, {ops[5]}")
print(f"unstrained model gap: {min_free-e_free[7]:.3f} eV")
print(f"stressed valence pairs at Gamma apart: {1e3*hole_gap:.2f} meV")
print(f"stressed conduction pairs at X_z apart: {1e3*x_gap:.2f} meV")
print(f"minimum on kz line minus kx line: {1e3*valley:.2f} meV")
print(f"largest split inside a pair, 200 k: {chip_worst:.1e} eV")
print(f"same, 25 random strains, 75 k: {random_worst:.1e} eV")
print(f"top valence pair near Gamma, sigma_z: {spin[0]:.3f}, {spin[1]:.3f}")
print("controls, general strain, largest split inside a pair:")
print(f"  unlike atoms (1 eV apart): {1e3*unlike_split:.3f} meV")
print(f"  unlike atoms, no spin-orbit: {no_so_split:.1e} eV")
print(f"  uniform exchange 0.1 eV: {1e3*uniform_split:.1f} meV")
print(f"  staggered exchange 0.1 eV: {staggered_split:.1e} eV")
print("unlike atoms at q = (0.3, 0, 0):")
print(f"  unstrained: {line_free:.1e} eV")
print(f"  1 GPa along [110]: {1e3*line_chip:.4f} meV")
print(f"plane waves, identical atoms: {pw_same:.1e} eV")
print(f"plane waves, unlike atoms: {1e3*pw_unlike:.3f} meV")
print("four-layer cells, spacing strains in %:")
print(f"  sawtooth 0, 1, 2, 3: {1e3*saw:.5f} meV")
print(f"  symmetric 0, 1, 2, 1: {symmetric:.1e} eV")
print("valence-pair separation if the model is changed:")
print(f"  no sublattice shift: {1e3*gap_no_u:.2f} meV")
print(f"  hopping as d^-3, not d^-2: {1e3*gap_power3:.2f} meV")
print(f"  crystal field -0.5 eV: {1e3*gap_cf[0]:.2f} meV")
print(f"  crystal field +0.5 eV: {1e3*gap_cf[1]:.2f} meV")
print(f"field {FIELD:.1f} MV/cm, only as alternating sublattice step: {1e3*step:.3f} meV")
print(f"  top valence pair split by this step at q = {Q0}: {1e6*f_split:.3f} ueV")
print(f"spin Zeeman split at 1 T, same pair: {1e6*zeeman:.1f} ueV")
print(f"thermal energy at 358 K: {1e3*kt:.1f} meV")
print("verified")
```

Output:

```
lattice constant: 0.543 nm; bond length: 0.2351 nm
on-site s, p, s*: -4.20, 1.72, 6.69 eV
hops ss, sp, s*p: -2.08, 2.48, 2.33 eV
hops pp sigma, pp pi: 2.72, -0.72 eV
split-off energy at Gamma: 44.0 meV
C11, C12, C44: 166, 64, 80 GPa
stress along [110]: 1.0 GPa; zeta: 0.53
strain xx = yy: 0.2768 %
strain zz: -0.2134 %
strain xy (tensor): 0.3125 %
sublattice shift u_z: -0.450 pm
point operations: unstrained, [110] stress, general strain
  identical atoms: 48, 8, 2
  unlike atoms: 24, 4, 1
unstrained model gap: 1.139 eV
stressed valence pairs at Gamma apart: 34.30 meV
stressed conduction pairs at X_z apart: 37.79 meV
minimum on kz line minus kx line: -3.22 meV
largest split inside a pair, 200 k: 2.1e-14 eV
same, 25 random strains, 75 k: 3.0e-14 eV
top valence pair near Gamma, sigma_z: -0.783, 0.783
controls, general strain, largest split inside a pair:
  unlike atoms (1 eV apart): 3.486 meV
  unlike atoms, no spin-orbit: 1.6e-14 eV
  uniform exchange 0.1 eV: 200.0 meV
  staggered exchange 0.1 eV: 1.6e-14 eV
unlike atoms at q = (0.3, 0, 0):
  unstrained: 7.7e-15 eV
  1 GPa along [110]: 4.1166 meV
plane waves, identical atoms: 1.2e-13 eV
plane waves, unlike atoms: 85.986 meV
four-layer cells, spacing strains in %:
  sawtooth 0, 1, 2, 3: 0.38604 meV
  symmetric 0, 1, 2, 1: 3.0e-14 eV
valence-pair separation if the model is changed:
  no sublattice shift: 34.64 meV
  hopping as d^-3, not d^-2: 35.53 meV
  crystal field -0.5 eV: 39.41 meV
  crystal field +0.5 eV: 29.18 meV
field 0.1 MV/cm, only as alternating sublattice step: 1.357 meV
  top valence pair split by this step at q = (0.31, 0.17, 0.08): 2.477 ueV
spin Zeeman split at 1 T, same pair: 115.7 ueV
thermal energy at 358 K: 30.9 meV
verified
```
